# Why delayed channel heating can make GaN intermodulation sidebands unequal: a numerical check

```python
# RESULT UNDER TEST: third-order sidebands of a transistor with delayed heating
#   I_upper = A^3 [gamma - h Zc],  I_lower = A^3 [gamma - h conj(Zc)]
#   gamma = 3 g3/4 - i g1 wc Rs c3/4       static cubic response (A/V^3)
#   h     = alpha g1 kappa/2,  kappa = VDD g2 - g1^2 RL
#   Zc    = Z/(1 + alpha PQ Z),  Z = sum R/(1 + i Omega tau)
# A: source amplitude per tone (V); Omega: tone spacing (rad/s);
# alpha: relative current loss per kelvin; PQ: quiescent power (W);
# g1,g2,g3,g5: drain-current series; C0,c2,c3: gate-charge series
# q = C0 v + c2 v^2/2 + c3 v^3/3; cT: relative drift of C0 per kelvin.
# The independent side is a carrier-resolved periodic waveform solution.
import numpy as np
from scipy.integrate import solve_ivp

VDD, RS, C0, F_CARRIER = 28.0, 50.0, 1.2e-12, 3.5e9
WC = 2*np.pi*F_CARRIER
BASE = dict(IQ=0.1, g1=0.2, g2=0.1, g3=0.004, g5=0.0, c2=0.0,
            c3=0.1e-12, cT=0.0, RL=40.0, alpha=2.5e-3,
            R=np.array([4.0, 6.0, 5.0]),
            tau=np.array([0.1e-6, 20e-6, 1e-3]))


def device(**changes):
    return {**BASE, **changes}


def thermal_impedance(f, d):
    f = np.asarray(f, dtype=float)
    return sum(r/(1 + 2j*np.pi*f*t) for r, t in zip(d["R"], d["tau"]))


def closed_impedance(f, d):
    z = thermal_impedance(f, d)
    return z/(1 + d["alpha"]*VDD*d["IQ"]*z)


def kappa_of(d):
    return VDD*d["g2"] - d["g1"]**2*d["RL"]


def gamma_of(d):
    return 0.75*d["g3"] - 1j*d["g1"]*WC*RS*d["c3"]/4


def h_of(d):
    # a drifting capacitance turns the thermal gain coefficient complex
    return 0.5*d["g1"]*kappa_of(d)*(d["alpha"] + 1j*WC*RS*C0*d["cT"])


def predicted(f, A, d, gamma=None, feedback=True):
    g = gamma_of(d) if gamma is None else gamma
    z = closed_impedance(f, d) if feedback else thermal_impedance(f, d)
    return A**3*(g - h_of(d)*np.conj(z)), A**3*(g - h_of(d)*z)


def difference_db(pair):
    lower, upper = pair
    return 20*np.log10(abs(upper)/abs(lower))


# Periodic waveform: one period is one beat; tones sit in bins K and K+1.
# The carrier/spacing ratio is compressed to K, while the gate circuit keeps
# its true carrier reactances and the heat flow its true beat frequency.
K, N = 8000, 2**16
BINS = np.arange(N//2 + 1)
X = BINS/(K + 0.5)
Y_GATE = np.ones(len(BINS), dtype=complex)
Y_GATE[1:] = 1/RS + 1j*WC*C0*(X[1:] - 1/X[1:])
IN_BAND = (BINS > K//2) & (BINS < 3*K//2)
SLOW = BINS < K//2


def waveform(f, A, d):
    source = np.zeros(len(BINS), dtype=complex)
    source[K] = source[K + 1] = A*N/2
    z = np.where(SLOW, thermal_impedance(BINS*f, d), 0)
    v, theta = np.zeros(N), np.zeros(N)
    for _ in range(15):
        v2 = v*v
        q = d["c2"]*v2/2 + d["c3"]*v2*v/3 + C0*d["cT"]*theta*v
        spec = (source/RS - 1j*WC*X*np.fft.rfft(q))/Y_GATE
        spec[0] = 0                      # the tuning inductor shorts DC
        v = np.fft.irfft(spec, N)
        v2 = v*v
        cold = (d["IQ"] + d["g1"]*v + d["g2"]*v2 + d["g3"]*v2*v
                + d["g5"]*v2*v2*v)
        current = (1 - d["alpha"]*theta)*cold
        i_spec = np.fft.rfft(current)
        v_drain = VDD - d["RL"]*np.fft.irfft(i_spec*IN_BAND, N)
        heat = np.fft.rfft(v_drain*current - VDD*d["IQ"])
        theta = np.fft.irfft(z*heat, N)
    return 2*i_spec[K - 1]/N, 2*i_spec[K + 2]/N


F0, A0, A_SMALL = 10e3, 0.2, 0.05
base = device()

# 1. Sideband law against waveforms over the thermal spectrum
for f in (1e3, F0, 1e5, 1e6):
    w, p = waveform(f, A_SMALL, base), predicted(f, A_SMALL, base)
    for a, b in zip(w, p):
        assert abs(a - b) < 0.01*abs(b)
    assert abs(difference_db(w) - difference_db(p)) < 0.03
w_small = waveform(F0, A_SMALL, base)
power_gap = abs(w_small[1])**2 - abs(w_small[0])**2
law_gap = (-4*A_SMALL**6*h_of(base).real*closed_impedance(F0, base).imag
           * gamma_of(base).imag)
assert abs(power_gap/law_gap - 1) < 0.02

# 2. The current feedback is needed for agreement
open_db = difference_db(predicted(F0, A_SMALL, base, feedback=False))
closed_db = difference_db(predicted(F0, A_SMALL, base))
wave_db = difference_db(w_small)
assert abs(wave_db - open_db) > 4*abs(wave_db - closed_db)

# 3. Removing any one cause restores equal magnitudes
no_phase = difference_db(waveform(F0, A_SMALL, device(c3=0.0)))
no_heat = difference_db(waveform(F0, A_SMALL, device(alpha=0.0)))
no_lag = difference_db(waveform(F0, A_SMALL, device(tau=np.zeros(3))))
assert max(abs(no_phase), abs(no_heat), abs(no_lag)) < 0.03

# 4. Sign reversals exchange the stronger side
flip_c = difference_db(waveform(F0, A_SMALL, device(c3=-0.1e-12)))
heavy_load = device(RL=100.0)
flip_k = difference_db(waveform(F0, A_SMALL, heavy_load))
assert kappa_of(heavy_load) < 0 < kappa_of(base)
assert wave_db < -0.5 and flip_c > 0.5 and flip_k > 0.5
assert abs(flip_k - difference_db(predicted(F0, A_SMALL, heavy_load))) < 0.03

# 5. Drifting capacitance alone can supply the relative phase
drift_only = device(c3=0.0, cT=1e-4)
drift_db = difference_db(waveform(F0, A_SMALL, drift_only))
assert abs(drift_db) > 0.1
assert abs(drift_db - difference_db(predicted(F0, A_SMALL, drift_only))) < 0.03

# 6. A gate second harmonic only changes the static coefficient
second = device(c2=0.2e-12)
cold_pair = waveform(F0, A_SMALL, device(c2=0.2e-12, alpha=0.0))
gamma_second = 0.5*(cold_pair[0] + cold_pair[1])/A_SMALL**3
second_small = difference_db(waveform(F0, A_SMALL, second))
second_law = difference_db(predicted(F0, A_SMALL, second, gamma_second))
assert abs(second_small - second_law) < 0.05

# 7. Closed-loop impedance against time integration of the heat equations


def heat_rates(t, parts):
    gain = 1 - base["alpha"]*parts.sum()
    s = A_SMALL**2*(1 + np.cos(2*np.pi*F0*t))
    power = (gain*VDD*(base["IQ"] + base["g2"]*s)
             - gain**2*base["g1"]**2*base["RL"]*s - VDD*base["IQ"])
    return (base["R"]*power - parts)/base["tau"]


times = 9e-3 + np.arange(2000)/2000*1e-3
sol = solve_ivp(heat_rates, (0, 10e-3), np.zeros(3), method="LSODA",
                t_eval=times, rtol=1e-8, atol=1e-11)
assert sol.success
ripple_ode = 2*np.mean(sol.y.sum(axis=0)*np.exp(-2j*np.pi*F0*times))
ripple_law = kappa_of(base)*A_SMALL**2*closed_impedance(F0, base)
assert abs(ripple_ode/ripple_law - 1) < 0.005

# 8. Feedback moves the lag peak of a single relaxation
single = device(R=np.array([15.0]), tau=np.array([20e-6]))
grid = np.linspace(5e3, 13e3, 80001)
peak_open = grid[np.argmax(-thermal_impedance(grid, single).imag)]
peak_closed = grid[np.argmax(-closed_impedance(grid, single).imag)]
loop_dc = BASE["alpha"]*VDD*BASE["IQ"]*15.0
assert abs(peak_closed*2*np.pi*20e-6/(1 + loop_dc) - 1) < 1e-3

# Worked example and neglected effects
z_open = complex(thermal_impedance(F0, base))
z_closed = complex(closed_impedance(F0, base))
kap, gam, h = kappa_of(base), gamma_of(base), h_of(base).real
ripple = kap*A0**2*z_closed
low, up = predicted(F0, A0, base)
full = waveform(F0, A0, base)
main_db = difference_db((low, up))
assert abs(difference_db(full) - main_db) < 0.15
fifth_db = difference_db(waveform(F0, A0, device(g5=-0.01)))
second_db = difference_db(waveform(F0, A0, second))
drift_full = difference_db(waveform(F0, A0, device(cT=1e-4)))
thermal_gain = BASE["alpha"]*abs(ripple)
# trap estimate: 5 mV threshold shift per volt of drain peak, 1 ms emission
phase = 2*np.pi*(np.arange(20000) + 0.5)/20000
env_ripple = 2*np.mean(2*A0*abs(np.cos(phase/2))*np.cos(phase))
trap_shift = 5e-3*BASE["RL"]*BASE["g1"]*env_ripple
trap_shift /= np.hypot(1, 2*np.pi*F0*1e-3)
trap_gain = 2*BASE["g2"]*trap_shift/BASE["g1"]
# supply estimate: 100 nH feed, gain changes by 1 % per drain volt
feed_gain = 0.01*2*np.pi*F0*100e-9*BASE["g2"]*A0**2
# rough k (W/m/K), volumetric heat (J/m^3/K), slowest slab diffusion time
t_gan = 4*(2e-6)**2*3.0e6/(np.pi**2*130)
t_sic = 4*(100e-6)**2*2.6e6/(np.pi**2*330)

print(f"supply {VDD:.0f} V, quiescent current {BASE['IQ']*1e3:.0f} mA")
print(f"carrier {F_CARRIER/1e9:.1f} GHz, spacing {F0/1e3:.0f} kHz")
print(f"source amplitude per tone {A0:.2f} V, small test {A_SMALL:.2f} V")
print(f"g1 {BASE['g1']:.2f} A/V, g2 {BASE['g2']:.2f} A/V^2, "
      f"g3 {BASE['g3']:.3f} A/V^3")
print(f"Rs {RS:.0f} ohm, RL {BASE['RL']:.0f} ohm, C0 {C0*1e12:.1f} pF, "
      f"c3 {BASE['c3']*1e12:.2f} pF/V^2")
print(f"alpha {BASE['alpha']:.4f} 1/K")
print("thermal resistances (K/W):", BASE["R"])
print("thermal times (us):", BASE["tau"]*1e6)
print(f"diffusion time, 2 um GaN {t_gan*1e6:.3f} us")
print(f"diffusion time, 100 um SiC {t_sic*1e6:.1f} us")
print(f"quiescent power {VDD*BASE['IQ']:.2f} W, "
      f"rise {VDD*BASE['IQ']*BASE['R'].sum():.1f} K")
print(f"kappa {kap:.3f} W/V^2, heat ripple {kap*A0**2*1e3:.1f} mW")
print(f"Z open {z_open:.3f} K/W")
print(f"Z closed {z_closed:.3f} K/W")
print(f"temperature ripple {abs(ripple)*1e3:.1f} mK, "
      f"phase {np.degrees(np.angle(ripple)):.1f} deg")
print(f"gamma {gam.real*1e3:.3f} {gam.imag*1e3:+.3f}i mA/V^3")
print(f"h {h*1e3:.4f} mA W/(V^3 K)")
print(f"lower sideband {low.real*1e6:.2f} {low.imag*1e6:+.2f}i uA, "
      f"size {abs(low)*1e6:.2f} uA")
print(f"upper sideband {up.real*1e6:.2f} {up.imag*1e6:+.2f}i uA, "
      f"size {abs(up)*1e6:.2f} uA")
tone = BASE["g1"]*A0
print(f"tone current {tone*1e3:.1f} mA; lower {20*np.log10(abs(low)/tone):.2f}"
      f" dBc, upper {20*np.log10(abs(up)/tone):.2f} dBc")
print(f"upper minus lower: law {main_db:.3f} dB, "
      f"waveform {difference_db(full):.3f} dB")
print(f"small drive: waveform {wave_db:.3f}, closed {closed_db:.3f}, "
      f"open {open_db:.3f} dB")
for f in (1e2, 1e3, 1e4, 1e5, 1e6, 1e7):
    print(f"spacing {f/1e3:g} kHz: upper minus lower "
          f"{difference_db(predicted(f, A0, base)):.3f} dB")
print(f"no static phase {no_phase:.4f} dB, no heating {no_heat:.4f} dB, "
      f"no lag {no_lag:.4f} dB")
print(f"c3 reversed {flip_c:.3f} dB")
print(f"RL 100 ohm: kappa {kappa_of(heavy_load):.2f} W/V^2, {flip_k:.3f} dB")
print(f"c3 zero, C0 drift 1e-4 1/K: {drift_db:.3f} dB")
print(f"single relaxation 15 K/W, 20 us: loop gain {loop_dc:.3f}")
print(f"its lag peak: open {peak_open/1e3:.2f} kHz, "
      f"closed {peak_closed/1e3:.2f} kHz")
print(f"with g5 -0.01 A/V^5: {fifth_db:.3f} dB")
print(f"with c2 0.2 pF/V: {second_db:.3f} dB")
print(f"c2 case, small drive: waveform {second_small:.3f}, "
      f"law with its gamma {second_law:.3f} dB")
print(f"c2 case gamma {gamma_second.real*1e3:.3f} "
      f"{gamma_second.imag*1e3:+.3f}i mA/V^3")
print(f"with c3 and C0 drift 1e-4 1/K: {drift_full:.3f} dB")
print(f"relative gain ripple: thermal {thermal_gain:.2e}, "
      f"trap estimate {trap_gain:.2e}, supply estimate {feed_gain:.2e}")
print(f"peak drain voltage {VDD + BASE['RL']*BASE['g1']*2*A0:.1f} V")
print("all tests passed")
```

Printed output:

```
supply 28 V, quiescent current 100 mA
carrier 3.5 GHz, spacing 10 kHz
source amplitude per tone 0.20 V, small test 0.05 V
g1 0.20 A/V, g2 0.10 A/V^2, g3 0.004 A/V^3
Rs 50 ohm, RL 40 ohm, C0 1.2 pF, c3 0.10 pF/V^2
alpha 0.0025 1/K
thermal resistances (K/W): [4. 6. 5.]
thermal times (us): [1.e-01 2.e+01 1.e+03]
diffusion time, 2 um GaN 0.037 us
diffusion time, 100 um SiC 31.9 us
quiescent power 2.80 W, rise 42.0 K
kappa 1.200 W/V^2, heat ripple 48.0 mW
Z open 6.327-3.028j K/W
Z closed 6.115-2.776j K/W
temperature ripple 322.4 mK, phase -24.4 deg
gamma 3.000 -5.498i mA/V^3
h 0.3000 mA W/(V^3 K)
lower sideband 9.32 -50.64i uA, size 51.49 uA
upper sideband 9.32 -37.32i uA, size 38.47 uA
tone current 40.0 mA; lower -57.81 dBc, upper -60.34 dBc
upper minus lower: law -2.533 dB, waveform -2.527 dB
small drive: waveform -2.532, closed -2.533, open -2.780 dB
spacing 0.1 kHz: upper minus lower -1.814 dB
spacing 1 kHz: upper minus lower -1.259 dB
spacing 10 kHz: upper minus lower -2.533 dB
spacing 100 kHz: upper minus lower -0.592 dB
spacing 1000 kHz: upper minus lower -1.464 dB
spacing 10000 kHz: upper minus lower -0.459 dB
no static phase 0.0000 dB, no heating -0.0011 dB, no lag 0.0048 dB
c3 reversed 2.537 dB
RL 100 ohm: kappa -1.20 W/V^2, 1.479 dB
c3 zero, C0 drift 1e-4 1/K: -1.116 dB
single relaxation 15 K/W, 20 us: loop gain 0.105
its lag peak: open 7.96 kHz, closed 8.79 kHz
with g5 -0.01 A/V^5: -2.646 dB
with c2 0.2 pF/V: -1.654 dB
c2 case, small drive: waveform -1.634, law with its gamma -1.637 dB
c2 case gamma -1.916 -6.758i mA/V^3
with c3 and C0 drift 1e-4 1/K: -2.516 dB
relative gain ripple: thermal 8.06e-04, trap estimate 1.08e-04, supply estimate 2.51e-07
peak drain voltage 31.2 V
all tests passed
```
